\section*{Common tangents and competing phases of a gated monolayer, part 2}

A monolayer clamped to a gate dielectric can be a semiconductor (phase A) or a metal (phase B). The problem is how comparing the phases at equal charge is related to comparing them at equal voltage $V$. Algebra is in atomic units, with elementary charge one; in ordinary units the squared charge is 1.44 eV nm.

$F_i(n)$ is the free energy per cell of area $a$, gate included, with $n$ electrons moved from gate to layer; $V=F_i'(n)$. The common tangent
\begin{equation}
T(n)=F_A(n_A)+V_t(n-n_A)
\end{equation}
touches $F_A$ at $n_A$ and $F_B$ at $n_B$. Its slope $V_t$ is the transition voltage, with A stable below and B above. Uniform phases cross at $n^*$, with A lower below it.

Part (b) added the domains' free energies, neglected boundaries, and found a mixture lowest between $n_A$ and $n_B$. Part (d) found that the fixed-voltage verdict there contradicts the fixed-charge comparison of uniform phases, except at $n^*$.

For vacuum gap $s$ and dielectric thickness $d$, permittivity $\epsilon$, the field energy per cell is
\begin{equation}
\frac{a}{8\pi}\left[s\left(\frac{4\pi n}{a}\right)^2+\epsilon d\left(\frac{4\pi n}{a\epsilon}\right)^2\right]
=\frac{2\pi\ell n^2}{a},\qquad \ell=s+\frac d\epsilon. \label{eq:ell}
\end{equation}
With neutral energies $E_i$, gate work function $W_g$, layer affinity $w_A$ or work function $w_B$, and densities of states $g_i$ per cell,
\begin{equation}
F_i=E_i+\alpha_in+\frac{\kappa_i}{2}n^2,\quad \alpha_i=W_g-w_i,\quad \kappa_i=\frac1{g_i}+\frac{4\pi\ell}{a}. \label{eq:model}
\end{equation}
Let $\Delta=E_B-E_A$ and $\delta=w_B-w_A$. For equal stiffness, $\kappa_A=\kappa_B=\kappa$, $n^*=\Delta/\delta$ and
\begin{equation}
n_{A}=\frac\Delta\delta-\frac{\delta}{2\kappa},\qquad n_{B}=\frac\Delta\delta+\frac{\delta}{2\kappa}. \label{eq:closed}
\end{equation}

The example has an SiO$_2$ gate: $d=5$ nm, $\epsilon=3.9$, $s=0.3$ nm, $\ell=1.582$ nm, $a=0.11$ nm$^2$, $E_A=0$, $\Delta=0.010$ eV, $w_A=4.0$, $w_B=4.8$, $W_g=4.5$ eV. Phase A has mass 0.5 electron masses and spin and valley degeneracies $g_sg_v=4$; $g_A=0.460$, $g_B=1.000$ per eV per cell; $\kappa_A=262.43$, $\kappa_B=261.25$ eV. With zero-temperature band filling, $V_t=3.343$ V, and $n_A$, $n^*$, $n_B$ are 0.010833, 0.012387, 0.013944 electrons per cell (1.58, 1.80, 2.03 $\mu$C/cm$^2$).

\subsection*{(h) Can the tangent be drawn through charged-cell energies?}

A periodic calculation often represents a charged layer by adding a uniform compensating background to a cell of height $L$, with the average electrostatic potential set to zero. Find how its electrostatic energy differs from that of the gated layer, for a frozen charge density $\rho(z)$ symmetric about $z=0$.

\textbf{Solution.} Average the charge over the plane, and let the layer have charge per area and second moment
\begin{equation}
Q=\int\rho\,dz=-\frac na,\qquad M_2=\int z^2\rho\,dz.
\end{equation}
The density includes nuclei and electrons and is confined well within the cell. The potential at distance $z$ from a unit charged plane, with its periodic images and the background, obeys
\begin{equation}
G''(z)=-4\pi\left[\delta_{\rm D}(z)-\frac1L\right],\qquad \int_{-L/2}^{L/2}G\,dz=0,
\end{equation}
where $\delta_{\rm D}$ is the Dirac delta function. Integrating twice gives $G=-2\pi|z|+2\pi z^2/L+c$. The averages of $|z|$ and $z^2$ over the cell are $L/4$ and $L^2/12$, so
\begin{equation}
-\frac{\pi L}{2}+\frac{\pi L}{6}+c=0\quad\Rightarrow\quad c=\frac{\pi L}{3}.
\end{equation}
The background has no energy in a potential of zero average, so the energy per area is half the integral of $\rho(z)\rho(z')G(z-z')$. By symmetry $\rho$ has no dipole moment, and
\begin{equation}
\iint\rho(z)\rho(z')(z-z')^2dz\,dz'=2QM_2.
\end{equation}
Define $E_s=-\pi\iint\rho(z)\rho(z')|z-z'|\,dz\,dz'$. The three terms of $G$ then give
\begin{equation}
E_{\rm cell}=E_s+\frac{2\pi QM_2}{L}+\frac{\pi LQ^2}{6}.
\end{equation}
For the gated layer, replace the background by a plane of charge $-Q$ at distance $\ell$ in vacuum. The interaction between plane and layer is
\begin{equation}
(-Q)(-2\pi)\int\rho(z)(\ell-z)\,dz=2\pi Q^2\ell.
\end{equation}
A dielectric outside the layer density contributes $d/\epsilon$ to $\ell$, as in (\ref{eq:ell}). Therefore
\begin{equation}
E_{\rm gate}=E_{\rm cell}-\frac{\pi LQ^2}{6}-\frac{2\pi QM_2}{L}+2\pi Q^2\ell. \label{eq:convert}
\end{equation}
The term $\pi LQ^2/6$ equals $2\pi Q^2\ell$ with $\ell=L/12$. For a thin layer, the background thus acts as a gate at one twelfth of the cell height. The term in $M_2$ contains a part linear in $Q$, from the moment of the neutral layer. If that moment differs between the phases, it moves even the fixed-charge crossing. In a real calculation the density responds to the field, and (\ref{eq:convert}) then omits the change in that response between cell and gate.

For the example, let $L=3.0$ nm, remove the $M_2$ terms, and keep the model otherwise unchanged. The background acts as a gate at 0.25 nm instead of 1.58 nm. The tangent then touches at 0.42 and 3.20 $\mu$C/cm$^2$ instead of 1.58 and 2.03, and its slope is 0.63 V instead of 3.34 V. These numbers belong to another capacitor. A tangent for the device must be drawn after the conversion, with the gate term $W_gn$ included.

\subsection*{(i) How far do temperature and exchange move the transition?}

The model fills the band of A at zero temperature with electrons that interact through their average field alone. Estimate the two corrections separately, leaving B unchanged.

\textbf{Solution.} Let $\tau$ be the temperature in energy units and $\mu$ the chemical potential measured from the band edge. For a constant density of states,
\begin{equation}
n=g_A\int_0^\infty\frac{d\varepsilon}{e^{(\varepsilon-\mu)/\tau}+1}=g_A\tau\ln(1+e^{\mu/\tau}).
\end{equation}
Solving for $\mu$ gives
\begin{equation}
\mu=\tau\ln\left(e^{n/(g_A\tau)}-1\right)=\frac n{g_A}+\tau\ln\left(1-e^{-n/(g_A\tau)}\right).
\end{equation}
The last term is negative. Integrated over $n$, it lowers $F_A$ and favours A. At 300 K, $V_t$ rises from 3.34 to 3.46 V, and the interval becomes 1.65 to 2.10 $\mu$C/cm$^2$.

For exchange, treat the electrons as a strictly two-dimensional gas. Each spin and valley fills a circle of radius $k_F$, with density $k_F^2/(4\pi)$ and one-particle density matrix
\begin{equation}
\int_{k<k_F}\frac{d^2k}{(2\pi)^2}e^{i\mathbf k\cdot\mathbf r}=\frac{k_FJ_1(k_Fr)}{2\pi r},
\end{equation}
where $J_1$ is a Bessel function. Its square divided by the density is the exchange hole, $J_1^2(k_Fr)/(\pi r^2)$. At the surface of a dielectric the interaction is $1/(\bar\epsilon r)$ with $\bar\epsilon=(1+\epsilon)/2$; the vacuum gap and screening by the gate are neglected. The exchange energy per electron is
\begin{equation}
\varepsilon_x=-\frac1{2\bar\epsilon}\int_0^\infty\frac{J_1^2(k_Fr)}{\pi r^2}\,\frac{2\pi r\,dr}{r}
=-\frac{k_F}{\bar\epsilon}\int_0^\infty\frac{J_1^2(u)}{u^2}\,du=-\frac{4k_F}{3\pi\bar\epsilon}.
\end{equation}
The last integral has the value $4/(3\pi)$. From $n/a=g_sg_vk_F^2/(4\pi)$, $k_F$ grows as $n^{1/2}$. Exchange adds $n\varepsilon_x\propto-n^{3/2}$ to $F_A$ and $\tfrac32\varepsilon_x$ to its voltage.

This too favours A, and more strongly: $V_t$ becomes 4.05 V, 21\% above the value without exchange, and the interval moves to 2.10--2.43 $\mu$C/cm$^2$. It is also narrower, because the voltage difference between the phases at equal charge is no longer about $\delta$ but about $\delta-\tfrac32|\varepsilon_x|$. The second derivative of $-n^{3/2}$ diverges to negative values as $n\to0$, so $F_A$ loses its convexity at very low density. The transition lies far above that region, and the lower convex hull of the energies sampled from $n=0$ gives the same contact points. Several limits of this estimate matter. The formula assumes a sharp Fermi circle, but at the transition the Fermi energy of A is only about $1.3\tau$ at 300 K. With thermal occupations the exchange energy is about 30\% smaller, and the two corrections together give $V_t\approx3.9$ V, about 0.45 V above the thermal value. Equal filling of all spins and valleys has been imposed, whereas exchange and band filling alone would favour filling just one of them, with $V_t=5.1$ V for the simplified interaction used here. Correlation opposes that preference, but it also lowers $F_A$, by an amount that can be comparable with exchange at this density. A state with only two of the four spins and valleys filled bounds the ground-state energy from above. With the quantum Monte Carlo energy of such a gas and the same simplified interaction, $V_t$ at zero temperature is at least about 5.8 V, with about 9.9 MV/cm in the oxide under B. The finite thickness of the gas is left out too. Including the gap and the gate in the interaction changes 4.05 V only to 4.15 V at equal filling, but the change is much larger when fewer spins and valleys are filled.

\subsection*{(j) Which equilibrium can a device reach?}

Include a boundary energy $\gamma=0.5$ eV/nm, a round value. Find how large a layer must be for a mixture to pay. Then judge whether the oxide can bear the field and hold the charge.

\textbf{Solution.} The energy gained by mixing is the height of the lower uniform curve above the common tangent. Below $n^*$ it is $F_A(n)-T(n)$, which grows from zero at $n_A$; above $n^*$ it is $F_B(n)-T(n)$, which falls to zero at $n_B$. It is therefore largest at $n^*$. For the quadratic curve the gain per area is
\begin{equation}
\Gamma=\frac{\kappa_A(n^*-n_A)^2}{2a}=\frac{262.43\,(0.001554)^2}{2(0.11)}=2.88\times10^{-3}\ {\rm eV/nm^2}.
\end{equation}
Stripes of period $P$ have two boundaries per period and cost $2\gamma/P$ per area. They pay if
\begin{equation}
P>\frac{2\gamma}{\Gamma}=\frac{1.0}{0.00288}\approx347\ {\rm nm}.
\end{equation}
A layer divided by one straight boundary needs half this length, about 170 nm. In a shorter layer such a division does not pay, and the equilibrium at fixed charge is then the better uniform phase, which changes at $n^*$. At fixed voltage the change remains at $V_t$. In this case the disagreement of part (d) is a difference between two experimental conditions and not an artefact of an incomplete comparison.

The additive energies of part (b) also fail near a boundary. At a common Fermi level the electrostatic potentials of the domains differ by about $\delta$. Over a strip as wide as the oxide is thick, this misplaces an energy of order $\epsilon\delta^2/(8\pi)$ per length. Adding a vacuum side of similar form gives the scale $(1+\epsilon)\delta^2/(8\pi)$, or 0.09 eV/nm. This is smaller than the chosen $\gamma$ but not negligible. The correction is negative: charge that varies along the layer has a weaker Coulomb repulsion than the uniform-charge value used in part (b). It therefore lowers the cost of a boundary and somewhat shortens the least period found above.

At the transition the oxide field is 4.6 MV/cm under A and 5.9 MV/cm under B, and exchange raises the latter to 7.0 MV/cm. These are high fields, though below a rough breakdown value of 10 MV/cm, which would limit the charge to 3.45 $\mu$C/cm$^2$.

A disconnected layer loses charge by tunnelling. The transmission is approximately
\begin{equation}
e^{-\theta},\qquad \theta=2\int\sqrt{2m_{\rm b}\,\phi(z)}\;dz,
\end{equation}
where $\phi$ is the barrier above the Fermi level of A, tilted by the field, and $m_{\rm b}$ is the mass in the barrier. With a rough oxide affinity of 0.9 eV, an oxide mass of 0.4 electron masses, and the free mass in the gap, $\theta=43$ at $V_t$. A rough attempt rate of $10^{15}$ s$^{-1}$ gives a holding time of about $5\times10^3$ s and a leakage of $3\times10^{-10}$ A/cm$^2$. These values hold at $n_A$ and depend steeply on the field. For a uniform A layer charged to $n^*$, the same formula gives about 30 s, and with exchange included only about 0.2 s at the shifted $n^*$, counting in $\phi$ the lowering of the Fermi level by $\tfrac32|\varepsilon_x|\approx0.25$ eV. Fixed charge is a meaningful condition only if the layer changes phase much faster than it leaks at the charge concerned. Traps in the oxide are not included and would provide further paths.

Set beside a real device, the oxide values are those of a thin SiO$_2$ gate, while the layer represents no particular material. Its neutral energy difference of 10 meV per cell was chosen small so that the transition fits below breakdown in the model, with or without the equal-filling exchange of part (i); correlation could bring it close to that limit or beyond it. In the equal-stiffness model without exchange, $n^*=\Delta/\delta$; with $\delta=0.8$ eV, the breakdown charge of about 0.024 electrons per cell puts $n^*$ out of reach once $\Delta$ exceeds roughly 19 meV, and $n_B$ once it exceeds roughly 18 meV. Real electrons break the assumption of independent band filling, and of the two corrections estimated in part (i) exchange is the larger, moving $V_t$ by 0.7 V at zero temperature and by about 0.45 V at 300 K. Correlation, which is left out, adds at least about 1.8 V more at zero temperature by the bound in part (i). The transition voltage therefore illustrates the model and is not a prediction for a device. A barrier between the structures can also delay the change in either direction, and an equilibrium calculation does not give that delay. The numerical output lists the main values used here.

\section*{Calculated quantities}
\begin{verbatim}
Cell area: 0.11 nm^2
Neutral free-energy difference B-A: 0.010 eV per cell
Affinity of A: 4.0 eV
Work functions of B, gate: 4.8, 4.5 eV
Level offset: 0.8 eV
Mass in A: 0.5 m_e; spin-valley factor: 4
Density of states A, B: 0.460, 1.000 per eV per cell
SiO2 thickness: 5.0 nm; permittivity (rough): 3.9
Vacuum gap (rough): 0.3 nm
Equivalent vacuum distance: 1.582 nm
Stiffness A, B: 262.43, 261.25 eV
Band-filling share of stiffness A: 0.83 %
Transition voltage: 3.3430 V
n_A, n*, n_B: 0.010833, 0.012387, 0.013944 electrons/cell
Densities: 1.578, 1.804, 2.031 uC/cm2
Same densities: 9.849e-04, 1.126e-03, 1.268e-03 electrons/angstrom^2
Equal-stiffness (kappa of A) voltage: 3.3803 V
Equal-stiffness n_A, n*, n_B: 0.010976, 0.012500, 0.014024 electrons/cell
Mixture at n*: fraction of A 0.501
Low state: n = 0.011610 electrons/cell, V of A = 3.5468 V
  fixed charge: A wins by 0.632 meV/cell
  fixed voltage: B wins by 0.635 meV/cell
High state: n = 0.013166 electrons/cell, V of B = 3.1396 V
  fixed charge: B wins by 0.635 meV/cell
  fixed voltage: A wins by 0.632 meV/cell
Oxide 2 nm: V_t 1.775 V, window width 0.877 uC/cm2
Oxide 5 nm: V_t 3.343 V, window width 0.453 uC/cm2
Oxide 20 nm: V_t 11.181 V, window width 0.133 uC/cm2
Raw charged cell, height 3.0 nm: gate distance 0.250 nm
  false window: 0.425 to 3.203 uC/cm2
  false transition voltage: 0.626 V
With 300 K filling: V_t 3.463 V
  window 1.651 to 2.098 uC/cm2
With 2D exchange: V_t 4.050 V
  window 2.104 to 2.425 uC/cm2
Oxide field at n_A, n_B: 4.57, 5.88 MV/cm
Oxide field at n_B with exchange: 7.02 MV/cm
Breakdown field (rough): 10 MV/cm
Charge limit from breakdown: 3.45 uC/cm2
Oxide affinity, mass (rough): 0.9 eV, 0.4 m_e
Tunnelling exponent from A at V_t: 43.0
Attempt rate (rough): 1e+15 1/s
Charge holding time (rough): 4.7e+03 s
Leakage (rough): 3.3e-10 A/cm2
Mixing gain at n*: 2.880 meV/nm^2
Boundary energy (round value): 0.5 eV/nm
Least stripe period for mixing: 347 nm
Fringe-field energy scale: 0.087 eV/nm
\end{verbatim}
